# How deep does elastic trapping reach into a silicon-carbide gate oxide?: test program

```python
"""Elastic filling of oxide traps from a SiC channel.

Result under test: front depth X = ln(t/tau0)/(2*kappa), about 2.5 nm,
with kappa = sqrt(2*m*phi)/hbar and trapping time tau0*exp(2*kappa*x).
phi: barrier (eV); m: tunnelling mass; tau0: attempt time; t: stress time;
x: depth from the interface (nm). Energies are in eV, lengths in nm.
The field is stored as eV/nm; 1 MV/cm equals 0.1 eV/nm for one electron.
Corrections are evaluated one at a time, with the same attempt time.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

barrier = 2.7
mass = 0.42
attempt_time = 1e-12
stress_time = 1.0
field = 0.3
oxide_thickness = 50.0
trap_density_cm3 = 1e18
eps_oxide, eps_sic = 3.9, 9.7
eps_oxide_fast, eps_sic_fast = 2.1, 6.5
sic_mass = 0.33
relaxation_barrier = 0.5

q = const.e
hbar_ev = const.hbar / q
kin = const.hbar**2 / (2 * const.m_e * q) * 1e18  # eV nm^2
k_b = const.k / q
kappa = np.sqrt(mass * barrier / kin)
log_time = np.log(stress_time / attempt_time)
front = log_time / (2 * kappa)
per_decade = np.log(10) / (2 * kappa)

# Exact resonance of a delta-well trap beside a one-dimensional channel.
mp.mp.dps = 45
channel_energy = 0.1
total_k2 = mp.mpf(mass * (barrier + channel_energy) / kin)


def resonance_rate(depth):
    decay = mp.mpc(kappa)
    for _ in range(40):
        wave = mp.sqrt(total_k2 - decay**2)
        reflection = (decay + 1j * wave) / (decay - 1j * wave)
        decay = kappa * (1 + reflection * mp.exp(-2 * decay * depth))
    energy = barrier + channel_energy - kin / mass * decay**2
    return -2 * mp.im(energy) / hbar_ev


rate_near, rate_far = resonance_rate(1.5), resonance_rate(2.5)
slope = float(mp.log(rate_near / rate_far))
assert abs(slope / (2 * kappa) - 1) < 1e-5
wave_k = np.sqrt(mass * channel_energy / kin)
model_rate0 = (4 * barrier / hbar_ev * 2 * kappa * wave_k
               / (kappa**2 + wave_k**2))
assert abs(float(rate_far) / (model_rate0 * np.exp(-5 * kappa)) - 1) < 1e-4
model_time = 1 / model_rate0
model_front = np.log(stress_time / model_time) / (2 * kappa)

# Capture and emission integrated in time for a trap at the front.
equilibrium = 0.7
tau_front = attempt_time * np.exp(2 * kappa * front)
solution = solve_ivp(
    lambda time, f: (equilibrium * (1 - f)
                     - (1 - equilibrium) * f) / tau_front,
    (0, stress_time), [0.0], rtol=1e-9, atol=1e-11)
assert abs(solution.y[0, -1] - equilibrium * (1 - np.exp(-1))) < 1e-7


def occupancy(x, thermal_exponent=0.0):
    return -np.expm1(-np.exp(log_time - thermal_exponent - 2 * kappa * x))


filled_depth = (log_time + np.euler_gamma) / (2 * kappa)
filled_numeric = quad(occupancy, 0, 7, points=[front], limit=200)[0]
assert abs(filled_numeric - filled_depth) < 1e-7
x90 = brentq(lambda x: occupancy(x) - 0.9, 0, 6)
x10 = brentq(lambda x: occupancy(x) - 0.1, 0, 6)
width = np.log(np.log(10) / np.log(10 / 9)) / (2 * kappa)
assert abs(x10 - x90 - width) < 1e-8

# Threshold shift for full channel states (equilibrium trap filling of 1):
# integrate charge to field, then field to voltage. Partly filled channel
# states give a smaller shift.
moment = ((log_time + np.euler_gamma)**2 + np.pi**2 / 6) / (8 * kappa**2)
charge_factor = (q * trap_density_cm3 * 1e6
                 / (eps_oxide * const.epsilon_0) * 1e-18)  # V/nm^2
shift = charge_factor * (oxide_thickness * filled_depth - moment)
grid = np.linspace(0, oxide_thickness, 100001)
extra_field = charge_factor * cumulative_trapezoid(
    occupancy(grid), grid, initial=0)
shift_numeric = np.trapezoid(extra_field, grid) if hasattr(
    np, "trapezoid") else np.trapz(extra_field, grid)
assert abs(shift_numeric / shift - 1) < 1e-4  # finite grid spacing
trap_field = charge_factor * filled_depth
shift_decade = charge_factor * per_decade * (oxide_thickness - filled_depth)
# Independent finite change: one decade centred on the stress time.
shifts = []
for factor in (10**-0.5, 10**0.5):
    profile = -np.expm1(-factor * np.exp(log_time - 2 * kappa * grid))
    integrand = (oxide_thickness - grid) * profile
    shifts.append(charge_factor * cumulative_trapezoid(
        integrand, grid)[-1])
assert abs((shifts[1] - shifts[0]) / shift_decade - 1) < 1e-3


# Uniform oxide field: closed form against quadrature and Airy solution.
def field_front(f):
    return barrier / f * (
        1 - (1 - 3 * f * log_time / (4 * kappa * barrier))**(2 / 3))


def field_action(x):
    return 2 * quad(
        lambda s: np.sqrt(mass * (barrier - field * s) / kin), 0, x)[0]


front_field = field_front(field)
assert abs(field_action(front_field) - log_time) < 1e-7
small = 0.01
first_order = small * front**2 / (4 * barrier)
assert abs((field_front(small) - front) / first_order - 1) < 0.01
airy_scale = (mass * field / kin)**(1 / 3)


def airy_log_decay(x):
    start = airy_scale * barrier / field
    end = airy_scale * (barrier / field - x)
    return 2 * np.log(airy(start)[2] / airy(end)[2])


front_airy = brentq(lambda x: airy_log_decay(x) - log_time, 0.5, 5)
assert abs(front_airy - front_field) < 0.03  # omitted WKB prefactor
escape_action = 4 * kappa * barrier / (3 * field)
assert abs(field_action(barrier / field) / escape_action - 1) < 1e-6

# Image-force lowering with fast dielectric response. This is a WKB estimate;
# WKB fails near the interface, where the barrier vanishes.
coulomb = q / (4 * np.pi * const.epsilon_0) * 1e9
image_strength = (coulomb / (4 * eps_oxide_fast)
                  * (eps_sic_fast - eps_oxide_fast)
                  / (eps_sic_fast + eps_oxide_fast))
image_b = image_strength / barrier


def image_action(x):
    return 2 * kappa * (np.sqrt(x * (x - image_b))
                        - image_b * np.arccosh(np.sqrt(x / image_b)))


front_image = brentq(lambda x: image_action(x) - log_time, 0.5, 5)
image_numeric = 2 * quad(
    lambda x: np.sqrt(mass * max(barrier - image_strength / x, 0) / kin),
    image_b, front_image, limit=200)[0]
assert abs(image_numeric - log_time) < 1e-5

# Lowest level in a triangular channel well with an impenetrable wall.
surface_field = field * eps_oxide / eps_sic
well_length = (kin / sic_mass / surface_field)**(1 / 3)
level = -ai_zeros(1)[0][0] * surface_field * well_length
points = 3000
step = 15.0 / (points + 1)
position = step * np.arange(1, points + 1)
hopping = kin / sic_mass / step**2
numeric_level = eigh_tridiagonal(
    2 * hopping + surface_field * position,
    -hopping * np.ones(points - 1), select="i",
    select_range=(0, 0), eigvals_only=True)[0]
assert abs(numeric_level / level - 1) < 1e-3
front_confined = log_time / (2 * np.sqrt(mass * (barrier - level) / kin))

# Thermally activated lattice relaxation.
thermal_fronts = []
for temperature in (300.0, 450.0):
    exponent = relaxation_barrier / (k_b * temperature)
    thermal_front = front - exponent / (2 * kappa)
    numeric = quad(lambda x: occupancy(x, exponent), 0, 7,
                   points=[thermal_front], limit=200)[0]
    assert abs(numeric - np.euler_gamma / (2 * kappa)
               - thermal_front) < 1e-5
    thermal_fronts.append(thermal_front)

assert abs(front - 2.5) < 0.05

print(f"Barrier: {barrier:.1f} eV")
print(f"Tunnelling mass: {mass:.2f} electron masses")
print(f"Attempt time: {attempt_time:.1e} s")
print(f"Stress time: {stress_time:.1f} s")
print(f"Decay constant kappa: {kappa:.3f} nm^-1")
print(f"Logarithm of time ratio: {log_time:.3f} (no unit)")
print(f"Front depth: {front:.3f} nm")
print(f"Front depth: {front * 1e-9 / const.value('Bohr radius'):.1f} bohr")
print(f"Advance per decade: {per_decade:.3f} nm")
print(f"Filling at front: {occupancy(front):.3f} (no unit)")
print(f"Equivalent filled depth: {filled_depth:.3f} nm")
print(f"90-to-10 percent front width: {width:.3f} nm")
print(f"First moment M1: {moment:.3f} nm^2")
print(f"Resonance test, log-rate slope: {slope:.3f} nm^-1")
print(f"Resonance test, channel energy: {channel_energy:.1f} eV")
print(f"1D delta-trap attempt time: {model_time:.2e} s")
print(f"Front with that attempt time: {model_front:.2f} nm")
print(f"Oxide thickness: {oxide_thickness:.0f} nm")
print(f"Aligned trap density: {trap_density_cm3:.1e} cm^-3")
print(f"Oxide static permittivity: {eps_oxide:.1f} (relative)")
print(f"Threshold shift, full channel states: {shift:.3f} V")
print(f"Threshold shift per decade, full channel states: {shift_decade:.3f} V")
print(f"Field from filled traps: {10 * trap_field:.3f} MV/cm")
print(f"Oxide field: {10 * field:.1f} MV/cm")
print(f"Front with oxide field, WKB: {front_field:.3f} nm")
print(f"Channel-wave decay depth in field, Airy: {front_airy:.3f} nm")
print(f"Barrier exit distance: {barrier / field:.1f} nm")
print(f"Full-barrier escape action: {escape_action:.1f} (no unit)")
print(f"Fast permittivity, oxide: {eps_oxide_fast:.1f} (relative)")
print(f"Fast permittivity, SiC: {eps_sic_fast:.1f} (relative)")
print(f"Image-force length b: {image_b:.4f} nm")
print(f"Front with image force, WKB: {front_image:.3f} nm")
print(f"SiC static permittivity: {eps_sic:.1f} (relative)")
print(f"SiC confinement mass: {sic_mass:.2f} electron masses")
print(f"SiC surface field: {10 * surface_field:.2f} MV/cm")
print(f"Channel confinement energy: {level:.3f} eV")
print(f"Front with confinement: {front_confined:.3f} nm")
print(f"Relaxation barrier: {relaxation_barrier:.1f} eV")
print(f"Front with relaxation at 300 K: {thermal_fronts[0]:.2f} nm")
print(f"Front with relaxation at 450 K: {thermal_fronts[1]:.2f} nm")
print("verified")
```

Printed output:

```
Barrier: 2.7 eV
Tunnelling mass: 0.42 electron masses
Attempt time: 1.0e-12 s
Stress time: 1.0 s
Decay constant kappa: 5.456 nm^-1
Logarithm of time ratio: 27.631 (no unit)
Front depth: 2.532 nm
Front depth: 47.9 bohr
Advance per decade: 0.211 nm
Filling at front: 0.632 (no unit)
Equivalent filled depth: 2.585 nm
90-to-10 percent front width: 0.283 nm
First moment M1: 3.349 nm^2
Resonance test, log-rate slope: 10.911 nm^-1
Resonance test, channel energy: 0.1 eV
1D delta-trap attempt time: 1.64e-16 s
Front with that attempt time: 3.33 nm
Oxide thickness: 50 nm
Aligned trap density: 1.0e+18 cm^-3
Oxide static permittivity: 3.9 (relative)
Threshold shift, full channel states: 0.584 V
Threshold shift per decade, full channel states: 0.046 V
Field from filled traps: 0.120 MV/cm
Oxide field: 3.0 MV/cm
Front with oxide field, WKB: 2.755 nm
Channel-wave decay depth in field, Airy: 2.776 nm
Barrier exit distance: 9.0 nm
Full-barrier escape action: 65.5 (no unit)
Fast permittivity, oxide: 2.1 (relative)
Fast permittivity, SiC: 6.5 (relative)
Image-force length b: 0.0325 nm
Front with image force, WKB: 2.642 nm
SiC static permittivity: 9.7 (relative)
SiC confinement mass: 0.33 electron masses
SiC surface field: 1.21 MV/cm
Channel confinement energy: 0.278 eV
Front with confinement: 2.674 nm
Relaxation barrier: 0.5 eV
Front with relaxation at 300 K: 0.76 nm
Front with relaxation at 450 K: 1.35 nm
verified
```
